# Why Large-Molecule Precursor Vapours Can Stay Dry During Isentropic Expansion: a numerical check

```python
"""
Result under test: along an isentrope of an ideal vapour, the saturation ratio
S = p / p_sat(T) obeys d ln S / d ln T = (Cp - L/T) / R.
Thus expansion of saturated vapour starts supersaturation when L > Cp*T.
Symbols: L molar vaporisation enthalpy, Cp molar vapour heat capacity,
T temperature, p pressure, R gas constant, x precursor mole fraction.
All molecular parameters are round, rough model inputs.
Energies are J/mol, heat capacities J/(mol K), pressures Pa unless printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

R = const.R
TORR = const.torr
THETA_PER_CM = const.h * const.c * 100 / const.k

# Columns: wavenumber in 1/cm, number of modes.
precursor_modes = np.array([
    [2900, 24], [1450, 24], [1150, 16], [1000, 8], [550, 4],
    [400, 4], [300, 8], [200, 8], [100, 5], [50, 4]], float)
precursor = dict(modes=precursor_modes, T0=350.0, p0=2 * TORR,
                 L0=60e3, dC=80.0)
water = dict(modes=np.array([[1600, 1], [3700, 2]], float), T0=300.0,
             p0=27 * TORR, L0=44e3, dC=42.0)
# dC is liquid minus vapour heat capacity, taken constant.


def heat_capacity(modes, T):
    y = THETA_PER_CM * modes[:, 0] / T
    einstein = y**2 * np.exp(-y) / (-np.expm1(-y))**2
    return R * (4 + np.sum(modes[:, 1] * einstein))


def thermal_entropy(modes, T):
    """Vapour entropy at fixed pressure, up to an irrelevant constant."""
    y = THETA_PER_CM * modes[:, 0] / T
    vib = y / np.expm1(y) - np.log(-np.expm1(-y))
    return R * (4 * np.log(T) + np.sum(modes[:, 1] * vib))


def enthalpy(modes, T):
    theta = THETA_PER_CM * modes[:, 0]
    return R * (4 * T + np.sum(modes[:, 1] * theta / np.expm1(theta / T)))


def vaporisation_enthalpy(sp, T):
    return sp["L0"] - sp["dC"] * (T - sp["T0"])


def log_psat_ratio(sp, T):
    """Integrated Clausius-Clapeyron law: ln[p_sat(T)/p_sat(T0)]."""
    A = sp["L0"] + sp["dC"] * sp["T0"]
    return (A / R * (1 / sp["T0"] - 1 / T)
            - sp["dC"] / R * np.log(T / sp["T0"]))


def log_psat_from_potentials(sp, T):
    """Same ratio from equality of vapour and liquid chemical potentials."""
    m, T0 = sp["modes"], sp["T0"]
    cliq = lambda t: heat_capacity(m, t) + sp["dC"]
    h_liq = enthalpy(m, T0) - sp["L0"] + quad(cliq, T0, T, epsabs=1e-8)[0]
    s_liq = (thermal_entropy(m, T0) - sp["L0"] / T0
             + quad(lambda t: cliq(t) / t, T0, T, epsabs=1e-10)[0])
    mu_liq = h_liq - T * s_liq
    mu_gas = enthalpy(m, T) - T * thermal_entropy(m, T)
    return (mu_liq - mu_gas) / (R * T)


def log_p_isentrope(sp, T):
    m = sp["modes"]
    return (thermal_entropy(m, T) - thermal_entropy(m, sp["T0"])) / R


def log_S(sp, T):
    return log_p_isentrope(sp, T) - log_psat_ratio(sp, T)


def expand(sp, ratio, x=1.0, active_modes=None):
    """Final T and S after pressure falls by ratio; carrier is nitrogen-like."""
    m = sp["modes"] if active_modes is None else active_modes
    T0 = sp["T0"]

    def entropy_change(T):
        ds_precursor = thermal_entropy(m, T) - thermal_entropy(m, T0)
        ds_carrier = 3.5 * R * np.log(T / T0)
        return x * ds_precursor + (1 - x) * ds_carrier + R * np.log(ratio)

    T = brentq(entropy_change, 0.3 * T0, 1.5 * T0, xtol=1e-11)
    return T, np.exp(-np.log(ratio) - log_psat_ratio(sp, T))


def scaled_modes(fraction):
    m = precursor_modes.copy()
    m[:, 1] *= fraction
    return m


# Mode count and slope test from partition functions and chemical potentials.
assert precursor_modes[:, 1].sum() == 3 * 37 - 6
slope_error = 0.0
for sp, temperatures in ((precursor, (350, 300, 250, 210)),
                         (water, (300, 280))):
    for T in temperatures:
        step = 1e-3
        values = []
        for t in (T * np.exp(-step), T * np.exp(step)):
            values.append(log_p_isentrope(sp, t)
                          - log_psat_from_potentials(sp, t))
        numerical = (values[1] - values[0]) / (2 * step)
        formula = (heat_capacity(sp["modes"], T)
                   - vaporisation_enthalpy(sp, T) / T) / R
        slope_error = max(slope_error, abs(numerical - formula))
assert slope_error < 1e-3  # central-difference truncation

T0, p0, L0 = precursor["T0"], precursor["p0"], precursor["L0"]
Cp0 = heat_capacity(precursor_modes, T0)
Cpw = heat_capacity(water["modes"], water["T0"])
T10, S10 = expand(precursor, 10)
T100, S100 = expand(precursor, 100)
Tsmall, Ssmall = expand(precursor, 1.25)
Tcomp, Scomp = expand(precursor, 1 / 1.25)
Tw, Sw = expand(water, 1.25)
assert L0 < Cp0 * T0 and S10 < 1 and S100 < 1 and Scomp > 1
assert water["L0"] > Cpw * water["T0"] and Sw > 1

# Later turning point and return to saturation for supercooled liquid.
balance = lambda T: (heat_capacity(precursor_modes, T) * T
                     - vaporisation_enthalpy(precursor, T))
Tturn = brentq(balance, 150, T0)
Treturn = brentq(lambda T: log_S(precursor, T), 60, Tturn)
path = np.linspace(Treturn + 0.01, T0 - 0.01, 2000)
path_S = np.array([log_S(precursor, T) for T in path])
assert np.all(path_S < 0)
assert abs(path[np.argmin(path_S)] - Tturn) < 0.2  # grid spacing
assert log_S(precursor, Treturn - 1) > 0

# Thresholds for active vibrational fraction and carrier dilution.
fcrit = (L0 / T0 - 4 * R) / (Cp0 - 4 * R)
xcrit = (L0 / T0 - 3.5 * R) / (Cp0 - 3.5 * R)
assert expand(precursor, 1.02, active_modes=scaled_modes(fcrit - .05))[1] > 1
assert expand(precursor, 1.02, active_modes=scaled_modes(fcrit + .05))[1] < 1
assert expand(precursor, 1.02, x=xcrit - .05)[1] > 1
assert expand(precursor, 1.02, x=xcrit + .05)[1] < 1
Tfroz, Sfroz = expand(precursor, 1.25, active_modes=scaled_modes(0))
xdilute = p0 / (50 * TORR)
Tmix, Smix = expand(precursor, 1.25, x=xdilute)


# Van der Waals coexistence in units of critical T, p and molar volume.
def vdw_volumes(T):
    v = np.geomspace(1, 1000, 20000)
    pmax = np.max(8 * T / (3 * v - 1) - 3 / v**2)

    def volumes(p):
        roots = np.sort(np.roots([3 * p, -(p + 8 * T), 9, -3]).real)
        return roots[0], roots[-1]

    def difference(logp):
        p = np.exp(logp)
        g = [-(8 * T / 3) * np.log(3 * w - 1) - 3 / w + p * w
             for w in volumes(p)]
        return g[0] - g[1]

    logp = brentq(difference, np.log(1e-12), np.log(.999 * pmax), xtol=1e-13)
    return volumes(np.exp(logp))


vdw_T = (0.5, 0.35, 0.25)
vdw_error = []
for T in vdw_T:
    h = 1e-4
    lo, hi = vdw_volumes(T * np.exp(-h))[1], vdw_volumes(T * np.exp(h))[1]
    # Cv/R at which the entropy of saturated vapour is stationary in T.
    exact_cv = -(np.log(3 * hi - 1) - np.log(3 * lo - 1)) / (2 * h)
    vl, vg = vdw_volumes(T)
    ideal_cv = np.log((3 * vg - 1) / (3 * vl - 1)) - 1
    vdw_error.append(abs(ideal_cv / exact_cv - 1))
assert vdw_error[0] > vdw_error[1] > vdw_error[2]
assert vdw_error[2] < 0.01

# Rough sizes of neglected effects.
soft, stiff = precursor_modes.copy(), precursor_modes.copy()
soft[:, 0] *= 0.9
stiff[:, 0] *= 1.1
Cp_soft, Cp_stiff = heat_capacity(soft, T0), heat_capacity(stiff, T0)
rigid = precursor_modes[~np.isin(precursor_modes[:, 0], [50, 200])]
Cp_rotor = heat_capacity(rigid, T0) + 12 * R / 2
assert min(Cp_stiff, Cp_rotor) * T0 > L0
B, vliq = -3000e-6, 320e-6
nonideal = abs(B) * p0 / (R * T0)
liquid_fraction = vliq * p0 / (R * T0)

Tmelt, Hfus = 300.0, 15e3
Tturn_solid = brentq(lambda T: balance(T) - Hfus, 150, Tmelt)
log_S_solid = lambda T: log_S(precursor, T) + Hfus / R * (1 / T - 1 / Tmelt)
Treturn_solid = brentq(log_S_solid, 60, Tturn_solid)

mass, diameter, orifice, needed = 0.355, 0.8e-9, 4e-3, 100


def flow_numbers(T, p):
    cp = heat_capacity(precursor_modes, T)
    sound = np.sqrt(cp / (cp - R) * R * T / mass)
    speed = np.sqrt(8 * R * T / (np.pi * mass))
    free_path = const.k * T / (np.sqrt(2) * np.pi * diameter**2 * p)
    collisions = speed / free_path * orifice / sound
    reynolds = 2 * sound * orifice / (free_path * speed)
    return sound, free_path, collisions, 1 / np.sqrt(reynolds)


start, end = flow_numbers(T0, p0), flow_numbers(T10, p0 / 10)

print(f"Precursor source: T = {T0:.0f} K, p = {p0/TORR:.1f} Torr")
print(f"Precursor inputs: L = {L0/1e3:.0f} kJ/mol, "
      f"Cliq-Cp = {precursor['dC']:.0f} J/(mol K)")
for wavenumber, count in precursor_modes:
    print(f"Mode group: {wavenumber:.0f} 1/cm, count {count:.0f}")
print(f"Precursor Cp = {Cp0:.1f} J/(mol K); L/T = {L0/T0:.1f} J/(mol K)")
print(f"Precursor Cp*T = {Cp0*T0/1e3:.1f} kJ/mol; "
      f"L/(Cp*T) = {L0/(Cp0*T0):.3f}")
print(f"Initial d ln S/d ln T = {(Cp0-L0/T0)/R:.2f}")
print(f"Expansion by 1.25: T = {Tsmall:.1f} K, S = {Ssmall:.3f}")
print(f"Expansion by 10: T = {T10:.1f} K, S = {S10:.3f}")
print(f"Expansion by 100: T = {T100:.1f} K, S = {S100:.3f}")
print(f"Compression by 1.25: T = {Tcomp:.1f} K, S = {Scomp:.3f}")
print(f"Water inputs: T = {water['T0']:.0f} K, "
      f"p = {water['p0']/TORR:.0f} Torr, L = {water['L0']/1e3:.0f} kJ/mol")
print(f"Water Cliq-Cp = {water['dC']:.0f} J/(mol K); modes 1/cm: "
      + ", ".join(f"{w:.0f} (x{n:.0f})" for w, n in water["modes"]))
print(f"Water Cp = {Cpw:.1f} J/(mol K); "
      f"L/(Cp*T) = {water['L0']/(Cpw*water['T0']):.2f}")
print(f"Water expansion by 1.25: T = {Tw:.1f} K, S = {Sw:.2f}")
print(f"Turning point, liquid: T = {Tturn:.1f} K, "
      f"S = {np.exp(log_S(precursor,Tturn)):.4f}")
print(f"Pressure ratio p0/p at turning point = "
      f"{np.exp(-log_p_isentrope(precursor,Tturn)):.2e}")
print(f"Return to S=1, liquid: T = {Treturn:.1f} K, p0/p = "
      f"{np.exp(-log_p_isentrope(precursor,Treturn)):.2e}")
print(f"Critical active vibrational fraction for initial drying = {fcrit:.3f}")
print(f"All vibrations frozen, expansion by 1.25: "
      f"T = {Tfroz:.1f} K, S = {Sfroz:.2f}")
print(f"Critical precursor mole fraction in N2 for initial drying = {xcrit:.3f}")
print(f"At x = {xdilute:.3f}, expansion by 1.25: "
      f"T = {Tmix:.1f} K, S = {Smix:.2f}")
print(f"Largest error in slope test = {slope_error:.1e}")
for T, error in zip(vdw_T, vdw_error):
    print(f"van der Waals T/Tc = {T:.2f}: Cv threshold error "
          f"= {100*error:.3f} %")
print(f"Cp, wavenumbers -10%/+10% = {Cp_soft:.1f}/{Cp_stiff:.1f} J/(mol K)")
print(f"Cp with 12 free internal rotors = {Cp_rotor:.1f} J/(mol K)")
print(f"Rough B = {B*1e6:.0f} cm3/mol; |B|p/(RT) = {nonideal:.1e}")
print(f"Rough liquid volume = {vliq*1e6:.0f} cm3/mol; "
      f"vliq*p/(RT) = {liquid_fraction:.1e}")
print(f"Rough melting T = {Tmelt:.0f} K; fusion = {Hfus/1e3:.0f} kJ/mol")
print(f"Turning point against solid = {Tturn_solid:.1f} K")
print(f"Return to S=1, solid: T = {Treturn_solid:.1f} K, p0/p = "
      f"{np.exp(-log_p_isentrope(precursor,Treturn_solid)):.2e}")
print(f"Flow inputs: M = {mass*1e3:.0f} g/mol, d = {diameter*1e9:.1f} nm, "
      f"orifice = {orifice*1e3:.0f} mm")
print(f"Sound speed = {start[0]:.1f} m/s; "
      f"transit time = {orifice/start[0]*1e6:.1f} us")
print(f"Collisions per transit at local sound speed, start/after 10x = "
      f"{start[2]:.0f}/{end[2]:.0f}; rough need = {needed}")
print(f"Mean free path, start/after 10x = "
      f"{start[1]*1e6:.1f}/{end[1]*1e6:.1f} um")
print(f"Boundary layer scale/orifice at local sound speed, start/after 10x = "
      f"{start[3]:.3f}/{end[3]:.3f}")
print("OK")
```

Output:

```
Precursor source: T = 350 K, p = 2.0 Torr
Precursor inputs: L = 60 kJ/mol, Cliq-Cp = 80 J/(mol K)
Mode group: 2900 1/cm, count 24
Mode group: 1450 1/cm, count 24
Mode group: 1150 1/cm, count 16
Mode group: 1000 1/cm, count 8
Mode group: 550 1/cm, count 4
Mode group: 400 1/cm, count 4
Mode group: 300 1/cm, count 8
Mode group: 200 1/cm, count 8
Mode group: 100 1/cm, count 5
Mode group: 50 1/cm, count 4
Precursor Cp = 342.1 J/(mol K); L/T = 171.4 J/(mol K)
Precursor Cp*T = 119.7 kJ/mol; L/(Cp*T) = 0.501
Initial d ln S/d ln T = 20.53
Expansion by 1.25: T = 348.1 K, S = 0.895
Expansion by 10: T = 330.6 K, S = 0.341
Expansion by 100: T = 311.5 K, S = 0.137
Compression by 1.25: T = 351.9 K, S = 1.119
Water inputs: T = 300 K, p = 27 Torr, L = 44 kJ/mol
Water Cliq-Cp = 42 J/(mol K); modes 1/cm: 1600 (x1), 3700 (x2)
Water Cp = 33.5 J/(mol K); L/(Cp*T) = 4.38
Water expansion by 1.25: T = 283.8 K, S = 2.21
Turning point, liquid: T = 249.1 K, S = 0.0299
Pressure ratio p0/p at turning point = 2.64e+05
Return to S=1, liquid: T = 179.4 K, p0/p = 4.95e+09
Critical active vibrational fraction for initial drying = 0.447
All vibrations frozen, expansion by 1.25: T = 331.0 K, S = 2.65
Critical precursor mole fraction in N2 for initial drying = 0.455
At x = 0.040, expansion by 1.25: T = 334.7 K, S = 2.08
Largest error in slope test = 6.2e-06
van der Waals T/Tc = 0.50: Cv threshold error = 9.817 %
van der Waals T/Tc = 0.35: Cv threshold error = 1.092 %
van der Waals T/Tc = 0.25: Cv threshold error = 0.046 %
Cp, wavenumbers -10%/+10% = 369.3/319.9 J/(mol K)
Cp with 12 free internal rotors = 296.0 J/(mol K)
Rough B = -3000 cm3/mol; |B|p/(RT) = 2.7e-04
Rough liquid volume = 320 cm3/mol; vliq*p/(RT) = 2.9e-05
Rough melting T = 300 K; fusion = 15 kJ/mol
Turning point against solid = 277.1 K
Return to S=1, solid: T = 209.9 K, p0/p = 5.60e+07
Flow inputs: M = 355 g/mol, d = 0.8 nm, orifice = 4 mm
Sound speed = 91.7 m/s; transit time = 43.6 us
Collisions per transit at local sound speed, start/after 10x = 989/105; rough need = 100
Mean free path, start/after 10x = 6.4/60.2 um
Boundary layer scale/orifice at local sound speed, start/after 10x = 0.035/0.109
OK
```
